# Why sealed gas stiffens a drum's fundamental but not its (1,1) modes: a program that tests the result

```python
"""Gas spring of a sealed circular drum.
Result under test: with laterally uniform cavity pressure, the (1,1) modes
keep x = j11, while the axisymmetric modes obey x^2 J0(x) + beta J2(x) = 0.
x = omega*a*sqrt(sigma/T), beta = kappa*p0*a^2/(T*d); a radius, d cavity depth,
T tension, sigma areal mass, p0 rest pressure (same on both sides),
kappa polytropic index, s = gas sound speed / membrane wave speed.
Units: SI inside the program; dimensionless drums have a = T = sigma = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import jv, jvp, jn_zeros, jnp_zeros, ive

j01, j02 = jn_zeros(0, 2)
j11 = jn_zeros(1, 1)[0]
j21 = jn_zeros(2, 1)[0]


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}")


def gauss(n):
    """Gauss-Legendre nodes and weights on [0, 1]."""
    t, w = np.polynomial.legendre.leggauss(n)
    return (t + 1) / 2, w / 2


def fundamental(beta):
    """Root of the derived frequency equation for the (0,1) mode."""
    return brentq(lambda x: x**2 * jv(0, x) + beta * jv(2, x), j01, j21,
                  xtol=1e-13)


# Two-dimensional polar finite-volume drum; all angular shapes are allowed.
def polar_drum(n_r=50, n_t=24):
    dr, dt = 1 / n_r, 2 * np.pi / n_t
    r = (np.arange(n_r) + 0.5) * dr
    radial = np.zeros((n_r, n_r))
    for i in range(n_r - 1):
        link = (i + 1) * dr * dt / dr
        radial[i, i] += link
        radial[i + 1, i + 1] += link
        radial[i, i + 1] -= link
        radial[i + 1, i] -= link
    radial[-1, -1] += dt / (dr / 2)
    eye = np.eye(n_t)
    ring = 2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)
    stiff = np.kron(radial, eye) + np.kron(np.diag(dr / (r * dt)), ring)
    area = np.repeat(r * dr * dt, n_t)
    return stiff, area, n_t


stiff, area, n_theta = polar_drum()


def grid_modes(beta):
    total = stiff + beta / np.pi * np.outer(area, area)
    root = np.sqrt(area)
    return np.sqrt(eigh(total / np.outer(root, root), eigvals_only=True,
                        subset_by_index=[0, 3]))


# Membrane coupled to gas that has lateral displacement and inertia.
def moving_gas(m, beta, s, n_film=30, n_gas=90):
    """Squared frequency of the state with most weight on film mode (m,1)."""
    r, w = gauss(400)
    film_k = jn_zeros(m, n_film)
    gas_k = jn_zeros(1, n_gas) if m == 0 else jnp_zeros(m, n_gas)
    film = jv(m, np.outer(film_k, r))
    gas = jv(m, np.outer(gas_k, r))
    film /= np.sqrt((film**2 @ (w * r)))[:, None]
    gas /= np.sqrt((gas**2 @ (w * r)))[:, None]
    overlap = (film * (w * r)) @ gas.T
    inertia = beta / s**2
    cross = -beta * overlap * gas_k / np.sqrt(inertia)
    matrix = np.block([[np.diag(film_k**2 + beta), cross],
                       [cross.T, np.diag(beta * gas_k**2 / inertia)]])
    values, vectors = eigh(matrix)
    return values[np.argmax(np.abs(vectors[0]))]


# Incompressible gas above a baffled drum: added mass in units of rho*a.
def outside_mass(m):
    j = jn_zeros(m, 1)[0]
    r, w = gauss(40)
    u, wu = gauss(40)
    n = 400
    th = (np.arange(n) + 0.5) * 2 * np.pi / n
    R0, TH, U = np.meshgrid(r, th, u, indexing="ij")
    reach = -R0 * np.cos(TH) + np.sqrt(1 - (R0 * np.sin(TH))**2)
    X, Y = R0 + reach * U * np.cos(TH), reach * U * np.sin(TH)
    R = np.hypot(X, Y)
    v = jv(m, j * R) * (X / R if m == 1 else 1.0)
    potential = ((v * reach) @ wu).sum(axis=1) / n
    own = jv(m, j * r)
    return np.sum(w * r * potential * own) / np.sum(w * r * own**2)


def outside_mass_spectral(m):
    j = jn_zeros(m, 1)[0]
    step = 1e-3
    q = (np.arange(300000) + 0.5) * step
    return 2 * j**2 * np.sum(jv(m, q)**2 / (q**2 - j**2)**2) * step


def clamped_shift(m, eps):
    """Relative frequency shift by bending; eps = sqrt(D/T)/a, no gas."""
    j = jn_zeros(m, 1)[0]

    def edge(al):
        g = np.sqrt(al**2 + 1 / eps**2)
        slope = (ive(m + 1, g) + m / g * ive(m, g)) / ive(m, g)
        return al * jvp(m, al) - g * slope * jv(m, al)
    al = brentq(edge, j, 1.1 * j)
    return al * np.sqrt(1 + (eps * al)**2) / j - 1


# Example inputs: round geometry, rough typical film and gas properties.
a, h, d = 250e-6, 300e-9, 60e-6
stress, p0, temp = 50e6, 100e3, 300.0
rho_film, young, poisson = 21400.0, 170e9, 0.38
expansion_film, expansion_frame = 9e-6, 3e-6
gamma, molar, viscosity, prandtl = 1.4, 0.029, 1.8e-5, 0.7

tension, sigma = stress * h, rho_film * h
c_film = np.sqrt(tension / sigma)
rho_gas = p0 * molar / (const.R * temp)
c_gas = np.sqrt(gamma * p0 / rho_gas)
s = c_gas / c_film
beta_iso = p0 * a**2 / (tension * d)
beta = gamma * beta_iso
to_khz = c_film / (2 * np.pi * a) / 1e3
x01, x01_iso = fundamental(beta), fundamental(beta_iso)

# Volumes swept by the two vacuum mode shapes, by quadrature over the disc.
r, w = gauss(100)
th = (np.arange(400) + 0.5) * 2 * np.pi / 400
dth = th[1] - th[0]
vol01 = 2 * np.pi * np.sum(w * r * jv(0, j01 * r))
peak11 = jv(1, np.linspace(0, j11, 20001)).max()
shape11 = np.outer(jv(1, j11 * r) / peak11, np.cos(th))
cell = np.outer(w * r, np.full(400, dth))
vol11 = np.sum(shape11 * cell)
lobe11 = np.sum(np.where(shape11 > 0, shape11, 0) * cell)
assert abs(vol11) < 1e-12 and lobe11 > 0.1
assert abs(vol01 - 2 * np.pi * jv(1, j01) / j01) < 1e-10

# Gas energy from real polytropic compression, in units p0 = V0 = 1.
dv = 0.002
for change in (dv, -dv):
    work = quad(lambda t: 1 - (1 + t)**(-gamma), 0, change,
                epsabs=1e-15)[0]
    assert abs(work / (gamma * change**2 / 2) - 1) < 3e-3

# Grid drum against the derived frequencies, including mode crossing.
bare, filled, strong = grid_modes(0), grid_modes(beta), grid_modes(30.0)
assert abs(bare[0] / j01 - 1) < 5e-3
assert abs(filled[0] / x01 - 1) < 5e-3
assert np.max(np.abs(filled[1:3] / bare[1:3] - 1)) < 1e-9
assert np.max(np.abs(filled[1:3] / j11 - 1)) < 5e-3
assert np.max(np.abs(strong[:2] / bare[1:3] - 1)) < 1e-9
assert abs(strong[2] / fundamental(30.0) - 1) < 5e-3

# Weak-gas slope, upper bound, crossing and saturation.
small = 1e-3
slope = (fundamental(small)**2 - j01**2) / small
rayleigh = np.sqrt(j01**2 + 4 * beta / j01**2)
assert abs(slope / (4 / j01**2) - 1) < 1e-3
assert rayleigh > x01
assert abs(fundamental(j11**2) - j11) < 1e-9
assert abs(fundamental(1e7) - j21) < 1e-4

# Equilibrated and frozen gas are limits of one moving-gas calculation.
fast0, fast1 = moving_gas(0, beta, 300), moving_gas(1, beta, 300)
slow0, slow1 = moving_gas(0, beta, 1e-3), moving_gas(1, beta, 1e-3)
assert abs(fast0 / x01**2 - 1) < 1e-3
assert abs(fast1 / j11**2 - 1) < 1e-4
assert abs(slow0 / (j01**2 + beta) - 1) < 1e-4
assert abs(slow1 / (j11**2 + beta) - 1) < 1e-4
mass_test = (j11**2 / moving_gas(1, beta, 50) - 1)
assert abs(mass_test / (3 * beta / 50**2 / j11**2) - 1) < 0.02

# Inertia at the sound speed of the example, with a basis check.
real0, real1 = (np.sqrt(moving_gas(m, beta, s)) for m in (0, 1))
finer = np.sqrt(moving_gas(1, beta, s, 45, 120))
assert abs(finer / real1 - 1) < 1e-5
slosh = 3 * beta / s**2 / j11**2

# Outside gas, bending, heating and boundary layers.
out = [outside_mass(m) for m in (0, 1)]
for m in (0, 1):
    assert abs(out[m] / outside_mass_spectral(m) - 1) < 5e-3
    assert abs(clamped_shift(m, 0.002) / 0.002 - 1) < 0.05
out_shift = [1 / np.sqrt(1 + c * rho_gas * a / sigma) - 1 for c in out]
bending = young * h**3 / (12 * (1 - poisson**2))
eps = np.sqrt(bending / tension) / a
bend_shift = [clamped_shift(m, eps) for m in (0, 1)]
stress_per_k = -young / (1 - poisson) * (expansion_film - expansion_frame)
dp_per_k = p0 / temp
bulge = dp_per_k * a**2 / (4 * tension) / (1 + beta_iso / 8)
static = np.linalg.solve(stiff + beta_iso / np.pi * np.outer(area, area), area)
grid_bulge = static[:n_theta].mean() * dp_per_k * a**2 / tension
assert abs(grid_bulge / bulge - 1) < 0.01
omega = x01 * c_film / a
viscous = np.sqrt(2 * viscosity / (rho_gas * omega))
thermal = viscous / np.sqrt(prandtl)
k_slosh = jnp_zeros(1, 1)[0] / a

show("Radius", a * 1e6, "um")
show("Film thickness", h * 1e9, "nm")
show("Cavity depth", d * 1e6, "um")
show("Film stress", stress / 1e6, "MPa")
show("Rest pressure", p0 / 1e3, "kPa")
show("Temperature", temp, "K")
show("Film density, rough", rho_film, "kg/m^3", ".0f")
show("Young modulus, rough", young / 1e9, "GPa")
show("Tension", tension, "N/m")
show("Areal mass", sigma * 1e3, "g/m^2")
show("Membrane wave speed", c_film, "m/s")
show("Gas density", rho_gas, "kg/m^3")
show("Gas sound speed", c_gas, "m/s")
show("Speed ratio s", s, "(1)")
show("beta adiabatic", beta, "(1)")
show("beta isothermal", beta_iso, "(1)")
show("j01", j01, "(1)", ".5f")
show("j11", j11, "(1)", ".5f")
show("j21", j21, "(1)", ".5f")
show("Crossing beta", j11**2, "(1)", ".3f")
show("x01 with gas, adiabatic", x01, "(1)", ".5f")
show("x01 weak-gas estimate", rayleigh, "(1)", ".5f")
show("Grid x01 with gas", filled[0], "(1)", ".5f")
show("Grid x11 without gas", bare[1], "(1)", ".5f")
show("Grid x11 with gas", filled[1], "(1)", ".5f")
show("f01 without gas", j01 * to_khz, "kHz", ".2f")
show("f01 with gas, adiabatic", x01 * to_khz, "kHz", ".2f")
show("f01 with gas, isothermal", x01_iso * to_khz, "kHz", ".2f")
show("f11 with or without gas spring", j11 * to_khz, "kHz", ".2f")
show("Rise of f01, adiabatic", 100 * (x01 / j01 - 1), "%", ".2f")
show("f01 frozen gas", np.sqrt(slow0) * to_khz, "kHz", ".2f")
show("f11 frozen gas", np.sqrt(slow1) * to_khz, "kHz", ".2f")
show("(0,1) dV/V0 at 1 nm peak, vacuum shape", vol01 / np.pi * 1e-9 / d * 1e6, "ppm")
show("(0,1) dp at 1 nm peak, vacuum shape", -gamma * p0 * vol01 / np.pi * 1e-9 / d, "Pa")
show("(1,1) one-lobe dV/V0 at 1 nm", lobe11 / np.pi * 1e-9 / d * 1e6, "ppm")
show("Sloshing mass / film mass", 100 * slosh, "%", ".2f")
show("Inside lateral inertia shift f01", 100 * (real0 / x01 - 1), "%", ".2f")
show("Inside lateral inertia shift f11", 100 * (real1 / j11 - 1), "%", ".2f")
show("Basis change of f11", 1e6 * (finer / real1 - 1), "ppm", ".3f")
show("Outside gas shift f01, vacuum shape", 100 * out_shift[0], "%", ".2f")
show("Outside gas shift f11", 100 * out_shift[1], "%", ".2f")
show("Bending shift f01, no gas", 100 * bend_shift[0], "%", ".2f")
show("Bending shift f11", 100 * bend_shift[1], "%", ".2f")
show("Viscous layer at f01", viscous * 1e6, "um", ".2f")
show("Thermal layer at f01", thermal * 1e6, "um", ".2f")
show("Depth parameter (k d)^2/3", (k_slosh * d)**2 / 3, "(1)", ".3f")
show("Stress change on 1 K heating", stress_per_k / 1e6, "MPa", ".2f")
show("f11 change on 1 K heating",
     100 * (np.sqrt(1 + stress_per_k / stress) - 1), "%", ".2f")
show("Bulge height on 1 K heating, fixed tension", bulge * 1e9, "nm", ".1f")
print("OK")
```

Printed output:

```
Radius: 250 um
Film thickness: 300 nm
Cavity depth: 60 um
Film stress: 50 MPa
Rest pressure: 100 kPa
Temperature: 300 K
Film density, rough: 21400 kg/m^3
Young modulus, rough: 170 GPa
Tension: 15 N/m
Areal mass: 6.42 g/m^2
Membrane wave speed: 48.34 m/s
Gas density: 1.163 kg/m^3
Gas sound speed: 347 m/s
Speed ratio s: 7.179 (1)
beta adiabatic: 9.722 (1)
beta isothermal: 6.944 (1)
j01: 2.40483 (1)
j11: 3.83171 (1)
j21: 5.13562 (1)
Crossing beta: 14.682 (1)
x01 with gas, adiabatic: 3.46439 (1)
x01 weak-gas estimate: 3.53662 (1)
Grid x01 with gas: 3.46415 (1)
Grid x11 without gas: 3.82751 (1)
Grid x11 with gas: 3.82751 (1)
f01 without gas: 74.00 kHz
f01 with gas, adiabatic: 106.61 kHz
f01 with gas, isothermal: 98.96 kHz
f11 with or without gas spring: 117.91 kHz
Rise of f01, adiabatic: 44.06 %
f01 frozen gas: 121.17 kHz
f11 frozen gas: 152.02 kHz
(0,1) dV/V0 at 1 nm peak, vacuum shape: 7.196 ppm
(0,1) dp at 1 nm peak, vacuum shape: -1.007 Pa
(1,1) one-lobe dV/V0 at 1 nm: 3.273 ppm
Sloshing mass / film mass: 3.85 %
Inside lateral inertia shift f01: -0.27 %
Inside lateral inertia shift f11: -2.03 %
Basis change of f11: -0.061 ppm
Outside gas shift f01, vacuum shape: -1.65 %
Outside gas shift f11: -0.74 %
Bending shift f01, no gas: 2.37 %
Bending shift f11: 2.59 %
Viscous layer at f01: 6.80 um
Thermal layer at f01: 8.13 um
Depth parameter (k d)^2/3: 0.065 (1)
Stress change on 1 K heating: -1.65 MPa
f11 change on 1 K heating: -1.66 %
Bulge height on 1 K heating, fixed tension: 185.9 nm
OK
```
